\section*{The normal dipole of Janus MoSSe from its vacuum-level difference}

\section*{Data for all parts}

A free-standing monolayer of Janus MoSSe has a sheet of Mo atoms between a face of S atoms and a face of Se atoms. Its primitive cell is a rhombus with sides $a=0.325$ nm and an angle of $60^\circ$. The vacuum level, the energy of an electron at rest just outside a face, is 0.75 eV higher at the S face than at the Se face. Both values are given inputs.

The layer is neutral, wide and periodic in its plane, and no external field acts on it unless a part says so. The $z$ axis is normal to the layer and points from the S face to the Se face. A dipole points from negative to positive charge. Use $\varepsilon_0=0.055263\ e/(\mathrm{V\,nm})$, where $e>0$ is the elementary charge, and $1\ \mathrm{debye}=3.33564\times10^{-30}$ C m, so that $1\ e\,\mathrm{nm}=48.032$ debye.

\section*{Part (a): the potential step}

\textbf{Question.} Starting from Poisson's equation, relate the difference of electrostatic potential between the two vacuum sides to the normal dipole $p$ per cell and the cell area $A$. In which direction does $p$ point in MoSSe?

\textbf{Model answer.} Let $\rho(x,y,z)$ be the total charge density, nuclei and electrons together. Its average over a cell is
\begin{equation}
\bar\rho(z)=\frac1A\int_{\rm cell}\rho(x,y,z)\,dx\,dy .
\end{equation}
Average $\nabla^2V=-\rho/\varepsilon_0$ in the same way. The terms $\partial_x^2V$ and $\partial_y^2V$ integrate to zero, because $V$ and its gradient take equal values on opposite edges of the cell. What remains is
\begin{equation}
\frac{d^2\bar V}{dz^2}=-\frac{\bar\rho(z)}{\varepsilon_0}.
\label{eq:poisson}
\end{equation}

The average is enough to describe the vacuum sides. Outside the charge, a lateral Fourier component of wavevector $\mathbf G\neq0$ obeys $V_G''=G^2V_G$ and decays as $e^{-G|z|}$. The smallest $G$ of this lattice is $4\pi/(\sqrt3\,a)$, so the lateral variation falls by a factor $e$ over every $0.14a$ or faster, that is, by a factor of about 1400 per lattice constant. Its starting size depends on the atomic charges: for point ions with $+1\,e$ on Mo, the peak-to-peak variation is about 0.015 V one lattice constant above the Se plane and below 0.001 V at $1.5a$.

Choose planes $z=\pm L$ beyond the charge. Integrating Eq.~(\ref{eq:poisson}) between them gives
\begin{equation}
\bar V'(L)-\bar V'(-L)=-\frac1{\varepsilon_0}\int_{-L}^{L}\bar\rho\,dz=0 ,
\end{equation}
because the layer is neutral. The field is therefore the same on both sides, and it is zero because none is applied. The normal dipole per cell is $p=A\int z\bar\rho\,dz$. Substituting Eq.~(\ref{eq:poisson}) and integrating by parts,
\begin{align}
\frac pA&=-\varepsilon_0\int_{-L}^{L}z\,\bar V''\,dz\\
&=-\varepsilon_0\bigl[z\bar V'\bigr]_{-L}^{L}+\varepsilon_0\int_{-L}^{L}\bar V'\,dz\\
&=\varepsilon_0\bigl[\bar V(L)-\bar V(-L)\bigr].
\end{align}
The boundary term vanishes with the outside field. Hence
\begin{equation}
\Delta V\equiv V_{\rm Se}-V_{\rm S}=\frac{p}{\varepsilon_0A}.
\label{eq:step}
\end{equation}
Moving the origin by $z_0$ changes $p$ by $-z_0A\int\bar\rho\,dz=0$, so the result does not depend on where $z=0$ is placed.

An electron has energy $-eV$. The difference of vacuum levels is therefore
\begin{equation}
E_{\rm vac}^{\rm S}-E_{\rm vac}^{\rm Se}=e(V_{\rm Se}-V_{\rm S})=e\,\Delta V .
\end{equation}
It is given as $+0.75$ eV, so $\Delta V=+0.75$ V and $p>0$: the dipole points from S to Se.

\section*{Part (b): the dipole in debye}

\textbf{Question.} Find the cell area and the dipole per cell. How would the answer change if the area were taken as $a^2$, or if 0.75 V were taken as the shift of each side from the middle?

\textbf{Model answer.} The rhombus has base $a$ and height $a\sin60^\circ$:
\begin{equation}
A=\frac{\sqrt3}{2}a^2=0.8660\times(0.325\ \mathrm{nm})^2=0.09147\ \mathrm{nm^2}.
\end{equation}
Solving Eq.~(\ref{eq:step}) for the dipole,
\begin{align}
p&=\varepsilon_0A\,\Delta V\\
&=0.055263\times0.09147\times0.75\ e\,\mathrm{nm}
=0.00379\ e\,\mathrm{nm}.
\end{align}
Multiplication by 48.032 debye per $e\,$nm gives
\begin{equation}
p=0.18\ \mathrm{debye\ per\ cell}=6.1\times10^{-31}\ \mathrm{C\,m}.
\end{equation}
In Hartree atomic units $4\pi\varepsilon_0=1$, so the same relation reads $p=A\,\Delta V/(4\pi)$. With the area in bohr$^2$ and the step in hartree per $e$, it gives $0.072\ e\,$bohr.

The area $a^2$ belongs to a square cell. It would give 0.21 debye, too large by the factor $2/\sqrt3$. The second error concerns the zero of potential. In the two-plane picture of part (c), where the charge is antisymmetric about the mid-plane, the two sides lie at $\pm\Delta V/2$ relative to the middle. Taking 0.75 V for each side would double the full step, and the dipole would come out as 0.36 debye.

\section*{Part (c): an equivalent pair of charged planes}

\textbf{Question.} Represent the dipole by two uniformly charged planes a distance $d=0.32$ nm apart, roughly the height difference between the S and Se atoms. What charge per cell do they carry, and is it the charge of an atom?

\textbf{Model answer.} Put charge $-q$ per cell on the S side and $+q$ on the Se side. The field between the planes is $E_z=-q/(\varepsilon_0A)$, and outside it is zero. The potential rises from S to Se by
\begin{equation}
\Delta V=-E_zd=\frac{qd}{\varepsilon_0A},
\end{equation}
which is Eq.~(\ref{eq:step}) with $p=qd$. Therefore
\begin{equation}
q=\frac pd=\frac{0.00379\ e\,\mathrm{nm}}{0.32\ \mathrm{nm}}=0.012\,e .
\end{equation}
This is not an atomic charge. The step fixes one number, the first moment of $\bar\rho$. Many charge distributions share that moment, including ones in which large dipoles on the two sides of the Mo sheet nearly cancel. The value of $q$ also depends on the chosen $d$, whereas $p$ does not.

\section*{Part (d): the role of the permittivity}

\textbf{Question.} A student proposes to replace $\varepsilon_0$ by $\varepsilon_r\varepsilon_0$ in Eq.~(\ref{eq:step}), because the layer is polarizable. Use a uniform dielectric slab with $\varepsilon_r=5$ to decide what this replacement would calculate.

\textbf{Model answer.} Place bare charges $\mp\sigma_b$ per area on two planes a distance $d$ apart inside the slab. The field between them is $E_z=-\sigma_b/(\varepsilon_0\varepsilon_r)$, so
\begin{equation}
\Delta V=\frac{\sigma_bd}{\varepsilon_0\varepsilon_r}.
\end{equation}
The polarization between the planes is $P=(\varepsilon_r-1)\varepsilon_0E_z$. It vanishes elsewhere in the slab, where there is no field. The total dipole per area is the bare part plus the induced part:
\begin{align}
\sigma_bd+Pd&=\sigma_bd-\frac{\varepsilon_r-1}{\varepsilon_r}\,\sigma_bd\\
&=\frac{\sigma_bd}{\varepsilon_r}=\varepsilon_0\,\Delta V .
\end{align}
The total dipole thus goes with $\varepsilon_0$, in agreement with part (a), where $\rho$ contained all charges. The proposed replacement would give the bare dipole, five times larger in this model. The quantity found in part (b) is the total dipole, with the electronic response already inside it. For a layer three atoms thick, a uniform permittivity is a rough picture, but Eq.~(\ref{eq:step}) does not rely on it.

\section*{Part (e): a metal on one face or the other}

\textbf{Question.} The same metal, of work function $W$, is placed on the S face or on the Se face. Compare the electron barriers in the ideal limit without interface charge. Then find the charge transfer across a metal--layer gap of 0.30 nm that would shift a barrier by 0.75 eV.

\textbf{Model answer.} In the ideal limit the vacuum levels of the metal and of the touched face align. The barrier is
\begin{equation}
\Phi_{\rm face}=W-\bigl(E_{\rm vac}^{\rm face}-E_c\bigr),
\end{equation}
where $E_c$ is the conduction-band edge, one energy for the whole layer. Subtracting the two cases removes $W$ and $E_c$:
\begin{equation}
\Phi_{\rm Se}-\Phi_{\rm S}=E_{\rm vac}^{\rm S}-E_{\rm vac}^{\rm Se}=0.75\ \mathrm{eV}.
\end{equation}
The S-face contact has the lower electron barrier. For both contacts to stay in this limit, both barriers must lie between zero and the band gap, at least several $k_BT$ from either end, since otherwise appreciable charge flows between metal and layer. With a gap of roughly 1.6 eV this is possible, because the step is 0.47 of the gap.

Now let charge $q_t$ per cell cross the gap $g$, taken as vacuum, and sit on the touched face of the layer. The two-plane result of part (c) gives
\begin{equation}
q_t=\frac{\varepsilon_0A\,\Delta V}{g}=\frac{0.00379\ e\,\mathrm{nm}}{0.30\ \mathrm{nm}}=0.013\,e ,
\end{equation}
or $1.4\times10^{13}$ elementary charges per cm$^2$. The field in the gap is then $\Delta V/g=25$ MV/cm, much larger than the 1 MV/cm of part (f). The value depends on where the charge sits: at the mid-plane of the slab of part (f) the distance becomes $g+t/(2\varepsilon_r)=0.36$ nm and $q_t=0.011\,e$. While the Fermi level stays well inside the gap, the bands of the layer hold far fewer carriers than this. The charge must then sit in interface or gap states, or come from a redistribution of bound electrons at the contact. The sign of the transfer decides whether the barrier rises or falls. About one hundredth of an electron per cell can therefore offset the whole built-in step, and the dipole of the free layer does not by itself predict the barrier of a real contact.

\section*{Part (f): limits of the simple conversion}

\textbf{Question.} Estimate the effect of (i) a contact field of 1 MV/cm along $p$, for a layer of dielectric thickness $t=0.60$ nm and $\varepsilon_r=5$; (ii) a finite circular flake of radius $R=100$ nm, probed on its axis at $h=1.5$ nm from the mid-plane; (iii) warming by 300 K, with a linear expansion coefficient of $7\times10^{-6}$ K$^{-1}$ and the step held fixed. Treat the material parameters as rough.

\textbf{Model answer.} (i) The normal displacement is continuous, so an outside field $E_0$ becomes $E_0/\varepsilon_r$ in the slab. The potential change across the slab is
\begin{equation}
-\frac{E_0t}{\varepsilon_r}=-E_0t+E_0t\Bigl(1-\frac1{\varepsilon_r}\Bigr).
\end{equation}
The first term on the right is the applied potential without the layer. The second is the added step:
\begin{equation}
\delta V=0.1\ \mathrm{V/nm}\times0.60\ \mathrm{nm}\times0.8=0.048\ \mathrm{V}.
\end{equation}
By Eq.~(\ref{eq:step}) it corresponds to an induced dipole of 0.012 debye per cell, or 6.4\% of the built-in one. A field against $p$ reduces the dipole by the same amount in this linear model.

(ii) For $h$ well above the charge of the layer, treat the flake as a disc with uniform dipole $p/A$ per area. An element at radius $r$ contributes the potential of a point dipole, so on the axis
\begin{align}
V(h)&=\frac{p}{4\pi\varepsilon_0A}\int_0^R\frac{2\pi r\,h\,dr}{(r^2+h^2)^{3/2}}\\
&=\frac{p}{2\varepsilon_0A}\left[1-\frac{h}{\sqrt{R^2+h^2}}\right].
\end{align}
Since $V(-h)=-V(h)$, the step between the two sides is
\begin{equation}
V(h)-V(-h)=\Delta V\left[1-\frac{h}{\sqrt{R^2+h^2}}\right].
\end{equation}
The missing fraction is $1.5/\sqrt{100^2+1.5^2}=1.5\%$. For $R\to\infty$ the full step returns. For $h\gg R$ the bracket tends to $R^2/(2h^2)$, the decay of a single dipole. Two separate vacuum levels are thus a property of the region close to a wide layer; far from a finite flake they merge.

(iii) At fixed step $p\propto a^2$, so the relative change is
\begin{equation}
(1+7\times10^{-6}\times300)^2-1=0.42\% .
\end{equation}
A change of the step itself with temperature is not included.

The result inherits the uncertainty of the two given inputs: a change of 0.05 eV in the step moves $p$ by 7\%. For the parameters used here, the field, flake and expansion estimates change the dipole or the apparent step by about 6\%, 1.5\% and 0.4\%. The flake value holds on the axis; the loss grows toward the rim and is about 6\% at 10 nm from the edge. By contrast, a charge transfer of only about $0.013\,e$ per cell at a metal would shift the barrier by as much as the whole step, as part (e) shows. The value of 0.18 debye therefore describes the free layer, and a contact needs its own calculation or measurement of the interface dipole.
